# Current relaxation and single-state lifetime on eight Fermi-circle directions: verification in Python

```python
"""Result under test: on eight equally spaced Fermi-circle directions with equal
nearest-neighbour hopping rate w, the current relaxation time tau_tr and the
single-state lifetime tau_s obey tau_tr / tau_s = 2 + sqrt(2) = 3.414...
C is the collision matrix, df/dt = C f, where f[j] is the occupation of direction j.
tau_s is the mean time to the first hop; tau_tr is the decay time of the current.
Matrix rates are in 1/ps and times in ps; the material example uses SI internally.
"""
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad
from scipy.linalg import expm


def collision_matrix(number, hops):
    """Build C from single hops: hops maps index shift -> rate."""
    matrix = np.zeros((number, number))
    for start in range(number):
        for shift, rate in hops.items():
            matrix[(start + shift) % number, start] += rate
            matrix[start, start] -= rate
    return matrix


def current_time(matrix):
    """Relaxation time from the steady response to a cosine source."""
    number = len(matrix)
    cosine = np.cos(2 * np.pi * np.arange(number) / number)
    response = np.linalg.pinv(matrix) @ (-cosine)
    return cosine @ response / (cosine @ cosine)


rng = np.random.default_rng(7)
w = 0.5
N = 8
theta = 2 * np.pi * np.arange(N) / N
directions = np.array([np.cos(theta), np.sin(theta)])
C = collision_matrix(N, {1: w, -1: w})
tau_s = 1 / (2 * w)
tau_tr = tau_s * (2 + np.sqrt(2))

# Pauli blocking factors cancel between gain and loss.
f = rng.random(N)
blocked = np.zeros(N)
for j in range(N):
    for i in ((j + 1) % N, (j - 1) % N):
        blocked[j] += w * (f[i] * (1 - f[j]) - f[j] * (1 - f[i]))
assert np.allclose(blocked, C @ f, atol=1e-13)

# Numerical spectrum against the cosine law.
rates = np.linalg.eigvalsh(-C)
law = np.sort([2 * w * (1 - np.cos(m * np.pi / 4)) for m in range(-3, 5)])
assert np.allclose(rates, law, atol=1e-12)
assert abs(current_time(C) / tau_tr - 1) < 1e-11

# The current of an arbitrary distribution decays with one exponential.
for time in (0.4, 2.0, 7.0):
    later = expm(C * time) @ f
    assert np.allclose(directions @ later,
                       np.exp(-time / tau_tr) * (directions @ f), atol=1e-12)
    assert abs(later.sum() - f.sum()) < 1e-11
start = np.eye(N)[0]
after_lifetime = expm(C * tau_s) @ start
occupation_left = after_lifetime[0]
current_left = directions[0] @ after_lifetime
assert occupation_left > np.exp(-1)

# Random walk with two competing exponential clocks; no matrix is used.
walkers = 100000
position = np.zeros(walkers, dtype=int)
forward_time = np.zeros(walkers)
for hop in range(60):
    clocks = rng.exponential(1 / w, (2, walkers))
    dwell = clocks.min(axis=0)
    if hop == 0:
        walk_life = dwell.mean()
        life_error = dwell.std() / np.sqrt(walkers)
    forward_time += dwell * directions[0, position]
    position = (position + np.where(clocks[0] < clocks[1], 1, -1)) % N
walk_tr = forward_time.mean()
walk_error = forward_time.std() / np.sqrt(walkers)
assert abs(walk_life - tau_s) < 5 * life_error
assert abs(walk_tr - tau_tr) < 5 * walk_error

# Other numbers of directions, backscattering, and spread hop angles.
ring_ratio = {}
for number in (6, 8, 12, 16):
    ring = collision_matrix(number, {1: w, -1: w})
    ring_ratio[number] = current_time(ring) / tau_s
    assert abs(ring_ratio[number] * (1 - np.cos(2 * np.pi / number)) - 1) < 1e-10
back = 0.05
C_back = collision_matrix(N, {1: w * (1 - back), -1: w * (1 - back),
                              4: 2 * w * back})
back_ratio = current_time(C_back) / tau_s
mean_cos_back = (1 - back) * np.cos(np.pi / 4) - back
assert abs(back_ratio * (1 - mean_cos_back) - 1) < 1e-10
low, high = np.radians([22.5, 67.5])
mean_cos = quad(np.cos, low, high)[0] / (high - low)
spread_ratio = 1 / (1 - mean_cos)
fine_hops = {}
for degree in range(23, 68):
    fine_hops[degree] = fine_hops[-degree] = w / 45
fine_ratio = current_time(collision_matrix(360, fine_hops)) / tau_s
# Midpoint sampling in one-degree steps limits the agreement.
assert abs(fine_ratio / spread_ratio - 1) < 1e-3

# GaAs quantum-well channel, rough typical parameters.
e, hbar, kB = sc.e, sc.hbar, sc.k
meV = 1e-3 * e
density = 3e15
mass_ratio = 0.067
mass = mass_ratio * sc.m_e
T = 4.2
field = 10.0
width = 15e-9
kF = np.sqrt(2 * np.pi * density)
vF = hbar * kF / mass
EF = (hbar * kF)**2 / (2 * mass)
tau_SI = tau_tr * 1e-12
mobility = e * tau_SI / mass
mobility_wrong = e * tau_s * 1e-12 / mass
sigma = density * e * mobility
path = vF * tau_SI
drift = mobility * field

# Solve the driven eight-direction problem for a field at 20 degrees.
dos = mass / (np.pi * hbar**2)
field_vector = field * np.array([np.cos(np.radians(20)), np.sin(np.radians(20))])
source = e * vF * (field_vector @ directions) * dos / N
extra = np.linalg.pinv(C * 1e12) @ source
current = -e * vF * (directions @ extra)
assert np.allclose(current, sigma * field_vector, rtol=1e-9)

# Sizes of neglected effects.
thermal = kB * T
field_energy = e * field * path
energy_time = 1e-9
heat = e * field * drift * energy_time
hot_T = np.sqrt(T**2 + 6 * EF * heat / (np.pi * kB)**2)
gap = 1.52 * e
E1 = (np.pi * hbar / width)**2 / (2 * mass)
mass_shift = 2 * (1 - mass_ratio)**2 * (EF + E1) / gap
phase_time = 30e-12
weak_loc = e**2 / (2 * np.pi**2 * hbar) * np.log(phase_time / tau_SI) / sigma
deformation, rho, sound = 7 * e, 5300.0, 5200.0
acoustic = (3 * mass * deformation**2 * thermal
            / (2 * hbar**3 * rho * sound**2 * width))
phonon = 36 * meV
omega = phonon / hbar
eps_high, eps_static = 10.9, 12.9
coupling = (e**2 / (4 * np.pi * sc.epsilon_0 * hbar)
            * np.sqrt(mass / (2 * phonon)) * (1 / eps_high - 1 / eps_static))


def optical_absorption(temperature):
    """Bulk polar-optical absorption rate at kinetic energy EF, in 1/s."""
    root = np.sqrt(EF / phonon)
    number = 1 / np.expm1(phonon / (kB * temperature))
    return 2 * coupling * omega * number * np.arcsinh(root) / root


optical_cold, optical_room = optical_absorption(T), optical_absorption(300.0)
assert EF < 3 * E1 and field_energy < 0.1 * thermal
assert optical_cold * tau_SI < 1e-6 and optical_room * tau_SI > 1

print(f"hopping rate to each neighbour w = {w:.2f} 1/ps")
print("decay rates of the 8 modes (1/ps):", " ".join(f"{abs(r):.4f}" for r in rates))
print(f"single-state lifetime = {tau_s:.3f} ps")
print(f"current relaxation time (matrix) = {current_time(C):.4f} ps")
print(f"ratio of the two times = {current_time(C) / tau_s:.4f}")
print(f"random walk: lifetime = {walk_life:.4f} +- {life_error:.4f} ps")
print(f"random walk: current time = {walk_tr:.3f} +- {walk_error:.3f} ps")
print(f"after one lifetime: never hopped = {np.exp(-1):.4f}")
print(f"after one lifetime: in starting direction = {occupation_left:.4f}")
print(f"after one lifetime: current left = {current_left:.4f}")
for number, ratio in ring_ratio.items():
    print(f"ratio with {number} directions = {ratio:.3f}")
print(f"share of hops reversed in the test = {100 * back:.0f} %")
print(f"ratio with these reversals = {back_ratio:.3f}")
print(f"ratio, hop angles spread 22.5 to 67.5 deg = {spread_ratio:.3f}")
print(f"same from 360-direction matrix = {fine_ratio:.3f}")
print(f"sheet density = {density * 1e-4:.1e} cm^-2")
print(f"effective mass = {mass_ratio:.3f} electron masses")
print(f"temperature = {T:.1f} K; field = {field / 100:.2f} V/cm")
print(f"well width = {width * 1e9:.0f} nm")
print(f"Fermi wave number = {kF * 1e-9:.4f} 1/nm")
print(f"Fermi speed = {vF * 100:.3e} cm/s")
print(f"Fermi energy = {EF / meV:.2f} meV")
print(f"mobility = {mobility * 1e4:.0f} cm2/Vs")
print(f"mobility if lifetime is wrongly used = {mobility_wrong * 1e4:.0f} cm2/Vs")
print(f"sheet resistance = {1 / sigma:.1f} ohm per square")
print(f"transport mean free path = {path * 1e9:.0f} nm")
print(f"drift speed = {drift * 100:.0f} cm/s")
print(f"mobility with reversals = {mobility * 1e4 * back_ratio * tau_s / tau_tr:.0f} cm2/Vs")
print(f"thermal energy = {thermal / meV:.3f} meV")
print(f"thermal / Fermi energy = {100 * thermal / EF:.2f} %")
print(f"field energy over path / thermal = {100 * field_energy / thermal:.2f} %")
print(f"rough energy-loss time = {energy_time * 1e9:.1f} ns")
print(f"heated electron temperature = {hot_T:.2f} K")
print(f"rough band gap = {gap / e:.2f} eV")
print(f"nonparabolic mass increase, estimate = {100 * mass_shift:.1f} %")
print(f"second subband above first, hard walls = {3 * E1 / meV:.1f} meV")
print(f"rough phase-coherence time = {phase_time * 1e12:.0f} ps")
print(f"weak-localisation conductivity loss = {100 * weak_loc:.2f} %")
print(f"rough deformation potential = {deformation / e:.0f} eV")
print(f"rough mass density = {rho:.0f} kg/m3; sound speed = {sound:.0f} m/s")
print(f"acoustic-phonon rate / current rate = {100 * acoustic * tau_SI:.2f} %")
print(f"rough optical-phonon energy = {phonon / meV:.0f} meV")
print(f"rough dielectric constants = {eps_high:.1f} (high), {eps_static:.1f} (static)")
print(f"polar coupling constant = {coupling:.4f}")
print(f"optical absorption rate at 4.2 K = {optical_cold:.1e} 1/s")
print(f"optical absorption rate at 300 K = {optical_room * 1e-12:.2f} 1/ps")
print(f"300 K optical rate / current rate = {optical_room * tau_SI:.1f}")
print("done: every assertion held")
```

Running it gives:

```
hopping rate to each neighbour w = 0.50 1/ps
decay rates of the 8 modes (1/ps): 0.0000 0.2929 0.2929 1.0000 1.0000 1.7071 1.7071 2.0000
single-state lifetime = 1.000 ps
current relaxation time (matrix) = 3.4142 ps
ratio of the two times = 3.4142
random walk: lifetime = 1.0013 +- 0.0032 ps
random walk: current time = 3.405 +- 0.043 ps
after one lifetime: never hopped = 0.3679
after one lifetime: in starting direction = 0.4658
after one lifetime: current left = 0.7461
ratio with 6 directions = 2.000
ratio with 8 directions = 3.414
ratio with 12 directions = 7.464
ratio with 16 directions = 13.137
share of hops reversed in the test = 5 %
ratio with these reversals = 2.644
ratio, hop angles spread 22.5 to 67.5 deg = 3.216
same from 360-direction matrix = 3.216
sheet density = 3.0e+11 cm^-2
effective mass = 0.067 electron masses
temperature = 4.2 K; field = 0.10 V/cm
well width = 15 nm
Fermi wave number = 0.1373 1/nm
Fermi speed = 2.372e+07 cm/s
Fermi energy = 10.72 meV
mobility = 89627 cm2/Vs
mobility if lifetime is wrongly used = 26251 cm2/Vs
sheet resistance = 232.1 ohm per square
transport mean free path = 810 nm
drift speed = 8963 cm/s
mobility with reversals = 69402 cm2/Vs
thermal energy = 0.362 meV
thermal / Fermi energy = 3.38 %
field energy over path / thermal = 2.24 %
rough energy-loss time = 1.0 ns
heated electron temperature = 4.29 K
rough band gap = 1.52 eV
nonparabolic mass increase, estimate = 4.1 %
second subband above first, hard walls = 74.8 meV
rough phase-coherence time = 30 ps
weak-localisation conductivity loss = 0.62 %
rough deformation potential = 7 eV
rough mass density = 5300 kg/m3; sound speed = 5200 m/s
acoustic-phonon rate / current rate = 0.90 %
rough optical-phonon energy = 36 meV
rough dielectric constants = 10.9 (high), 12.9 (static)
polar coupling constant = 0.0716
optical absorption rate at 4.2 K = 4.7e-31 1/s
optical absorption rate at 300 K = 2.47 1/ps
300 K optical rate / current rate = 8.4
done: every assertion held
```
